# Geometric potential of a wiggling quantum wire of constant normal width: a numerical check

```python
"""
Result under test: a thin planar hard-wall wire of constant NORMAL width w,
whose centreline has curvature c(s), has the effective potential
-hbar^2 c^2/(8 m) along its arc length s.
In the numerical work energies are squared wavenumbers, k^2 = 2 m E/hbar^2,
so the claim reads: potential = -c^2/4, lowest subband edge = (pi/w)^2.
Other symbols: n = distance from the centreline along its normal, h = 1 - n c,
u(x) = a cos(q x) = sideways displacement of the centreline.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jv, yv

Legendre = np.polynomial.legendre.Legendre


def strip_levels(width, amp, q, normal_width=True, n_four=10, n_poly=9):
    """Three lowest periodic levels of the 2D wire, from the Cartesian
    Dirichlet energy integral |grad psi|^2 (Galerkin method).
    normal_width=False: both edges carry the same sideways shift u(x)."""
    n_t = 64
    period = 2 * np.pi / q
    t = period * np.arange(n_t) / n_t
    xi, gauss = np.polynomial.legendre.leggauss(24)
    T, X = np.meshgrid(t, xi, indexing="ij")
    slope = -amp * q * np.sin(q * T)
    if normal_width:
        angle = np.arctan(slope)
        turn = -amp * q**2 * np.cos(q * T) / (1 + slope**2)
        dist = width * X / 2
        x_t = 1 - dist * turn * np.cos(angle)
        y_t = slope - dist * turn * np.sin(angle)
        x_n = -width / 2 * np.sin(angle)
        y_n = width / 2 * np.cos(angle)
    else:
        x_t, y_t = np.ones_like(T), slope
        x_n, y_n = np.zeros_like(T), np.full_like(T, width / 2)
    det = x_t * y_n - y_t * x_n
    assert det.min() > 0
    weight = (det * gauss[None, :] * period / n_t).ravel()
    waves = np.arange(-n_four, n_four + 1) * q
    wave = np.exp(1j * np.outer(waves, t))
    dwave = 1j * waves[:, None] * wave
    leg = np.array([Legendre.basis(j)(xi) for j in range(n_poly)])
    dleg = np.array([Legendre.basis(j).deriv()(xi) if j else 0 * xi
                     for j in range(n_poly)])
    poly = (1 - xi**2) * leg
    dpoly = -2 * xi * leg + (1 - xi**2) * dleg
    size = len(waves) * n_poly

    def product(f, g):
        return np.einsum("ma,jb->mjab", f, g).reshape(size, -1)

    f, f_t, f_n = product(wave, poly), product(dwave, poly), product(wave, dpoly)
    d = det.ravel()
    f_x = (f_t * y_n.ravel() - f_n * y_t.ravel()) / d
    f_y = (f_n * x_t.ravel() - f_t * x_n.ravel()) / d
    stiff = (f_x.conj() * weight) @ f_x.T + (f_y.conj() * weight) @ f_y.T
    mass = (f.conj() * weight) @ f.T
    stiff = (stiff + stiff.conj().T) / 2
    mass = (mass + mass.conj().T) / 2
    return eigh(stiff, mass, eigvals_only=True)[:3]


def line_levels(amp, q, slope_factor=0.0, n_four=20):
    """Three lowest periodic levels of the 1D equation in arc length with
    potential -c^2/4 + slope_factor * u'^2."""
    n_t = 256
    t = 2 * np.pi / q * np.arange(n_t) / n_t
    slope = -amp * q * np.sin(q * t)
    speed = np.sqrt(1 + slope**2)
    curv = -amp * q**2 * np.cos(q * t) / speed**3
    pot = -curv**2 / 4 + slope_factor * slope**2
    waves = np.arange(-n_four, n_four + 1) * q
    f = np.exp(1j * np.outer(waves, t))
    df = 1j * waves[:, None] * f
    ham = (df.conj() / speed) @ df.T + (f.conj() * pot * speed) @ f.T
    mass = (f.conj() * speed) @ f.T
    ham = (ham + ham.conj().T) / 2
    mass = (mass + mass.conj().T) / 2
    return eigh(ham, mass, eigvals_only=True)[:3]


# --- Operator identity, by repeated Cartesian chain-rule differentiation ---
s, n = sp.symbols("s n", real=True)
theta = sp.sin(s) / 3 + s / 5
curv_s = sp.diff(theta, s)
h = 1 - n * curv_s
xs = sp.cos(theta) + n * sp.diff(-sp.sin(theta), s)
ys = sp.sin(theta) + n * sp.diff(sp.cos(theta), s)
xn, yn = -sp.sin(theta), sp.cos(theta)
jac = xs * yn - ys * xn


def cartesian_gradient(f):
    fs, fn = sp.diff(f, s), sp.diff(f, n)
    return (fs * yn - fn * ys) / jac, (fn * xs - fs * xn) / jac


chi = sp.exp(s / 2) * sp.cos(n + s * n / 3 + sp.Rational(1, 5))
gx, gy = cartesian_gradient(chi / sp.sqrt(h))
left = -sp.sqrt(h) * (cartesian_gradient(gx)[0] + cartesian_gradient(gy)[1])
W = (-curv_s**2 / (4 * h**2) + sp.diff(h, s, 2) / (2 * h**3)
     - 5 * sp.diff(h, s)**2 / (4 * h**4))
right = -sp.diff(sp.diff(chi, s) / h**2, s) - sp.diff(chi, n, 2) + W * chi
identity_error = 0.0
for s0, n0 in ((0.7, 0.3), (2.1, -0.4), (-1.3, 0.5)):
    values = {s: s0, n: n0}
    gap_here = abs(float(left.subs(values).evalf() - right.subs(values).evalf()))
    identity_error = max(identity_error, gap_here)
assert identity_error < 1e-9

# --- Circular wire: exact Bessel roots against the geometric term ---
n2_unit = 1 / 12 - 1 / (2 * np.pi**2)
n2_quad = quad(lambda y: 2 * y**2 * np.cos(np.pi * y)**2, -0.5, 0.5)[0]
assert abs(n2_unit - n2_quad) < 1e-12
radius = 10.0
ring_shift = {}
for nu in (0, 1, 2):
    def cross(k):
        a, b = k * (radius - 0.5), k * (radius + 0.5)
        return jv(nu, a) * yv(nu, b) - jv(nu, b) * yv(nu, a)
    root = brentq(cross, np.pi - 0.1, np.pi + 0.1, xtol=1e-14, rtol=1e-14)
    ring_shift[nu] = root**2 - np.pi**2
    predicted = (nu**2 - 0.25) / radius**2 * (1 + 3 * n2_unit / radius**2)
    assert abs(ring_shift[nu] / predicted - 1) < 1e-5

# --- Varying curvature: 2D solution approaches the 1D equation as w^2 ---
line0 = line_levels(0.3, 1.0)[0]
thin_error = [strip_levels(w, 0.3, 1.0)[0] - (np.pi / w)**2 - line0
              for w in (0.4, 0.2)]
error_ratio = thin_error[0] / thin_error[1]
assert line0 < 0 and abs(thin_error[1] / line0) < 0.01
assert 3.7 < error_ratio < 4.3

# --- Minigap of a gentle wiggle: a^2 q^4/8 in squared wavenumber ---
gentle = strip_levels(0.1, 0.05, 1.0)
gentle_gap_ratio = (gentle[2] - gentle[1]) / (0.05**2 / 8)
assert abs(gentle_gap_ratio - 1) < 0.03

# --- Equal sideways shift of both edges: repulsion (pi/w)^2 u'^2 ---
shifted_2d = strip_levels(0.2, 0.05, 1.0, normal_width=False)[0] - (np.pi / 0.2)**2
shifted_1d = line_levels(0.05, 1.0, slope_factor=(np.pi / 0.2)**2)[0]
assert shifted_2d > 0 and abs(shifted_2d / shifted_1d - 1) < 0.03

# --- Second road: sum over transverse states equals 1/4, hard walls ---
nodes, gw = np.polynomial.legendre.leggauss(120)
yy, gw = (nodes + 1) / 2, gw / 2
hard_terms = []
for j in range(2, 41):
    element = np.sum(gw * 2 * np.sin(np.pi * yy) * j * np.pi * np.cos(j * np.pi * yy))
    hard_terms.append(element**2 / ((j**2 - 1) * np.pi**2))
hard_sum = sum(hard_terms)
assert abs(hard_sum - 0.25) < 1e-4

# --- Worked example: rough GaAs-like values; lengths in nm, energies in eV ---
mass_ratio, barrier, band_gap = 0.07, 0.3, 1.4
width, amp, period = 10.0, 5.0, 80.0
q = 2 * np.pi / period
unit = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
boltzmann = const.k / const.e
E1 = unit * (np.pi / width)**2
c_max = amp * q**2
depth = unit * c_max**2 / 4
full = strip_levels(width, amp, q)
finer = strip_levels(width, amp, q, n_four=12, n_poly=11)
assert np.max(np.abs(full - finer)) < 1e-7
line = line_levels(amp, q)
shift_2d = unit * (full[0] - (np.pi / width)**2)
shift_1d = unit * line[0]
assert shift_2d < 0 and abs(shift_2d / shift_1d - 1) < 0.1
gap_2d, gap_1d = unit * (full[2] - full[1]), unit * (line[2] - line[1])
gap_small_slope = unit * amp**2 * q**4 / 8
lateral = strip_levels(width, amp, q, normal_width=False)
shift_lateral = unit * (lateral[0] - (np.pi / width)**2)
lateral_barrier = E1 * (amp * q)**2
assert shift_lateral > abs(shift_2d)

# Width increase that lowers the subband edge by the whole well depth
width_error = width / np.sqrt(1 - depth / E1) - width
temp_depth = depth / boltzmann
temp_gap = gap_2d / (3.5 * boltzmann)
lifetime = const.hbar / const.e / gap_2d
mobility = const.e * lifetime / (mass_ratio * const.m_e) * 1e4
tilt_field = depth * q * 1e7
tt = period * np.arange(512) / 512
arc_length = period * np.mean(np.sqrt(1 + (amp * q * np.sin(q * tt))**2))
k_fermi = 2 * np.pi / arc_length
line_density = 2 * k_fermi / np.pi * 1e7
fermi_energy = unit * k_fermi**2
mass_rise = 2 * (1 - mass_ratio)**2 / band_gap * E1

# Finite barriers: subband edge, penetration, and the sum over states
well = barrier / unit
k_well = brentq(lambda k: k * np.tan(k * width / 2) - np.sqrt(well - k**2),
                1e-6, np.pi / width * (1 - 1e-9))
E1_finite = unit * k_well**2
penetration = 1 / np.sqrt(well - k_well**2)
step = 0.1
grid = (np.arange(600) - 299.5) * step
ham = (np.diag(2 / step**2 + np.where(np.abs(grid) < width / 2, 0.0, well))
       - np.diag(np.ones(599), 1) / step**2 - np.diag(np.ones(599), -1) / step**2)
levels, states = np.linalg.eigh(ham)
ground = np.pad(states[:, 0], 1)
derivative = (ground[2:] - ground[:-2]) / (2 * step)
elements = states.T @ derivative
finite_sum = np.sum(elements[1:]**2 / (levels[1:] - levels[0]))
assert abs(levels[0] / k_well**2 - 1) < 0.02
assert abs(finite_sum - 0.25) < 2e-3  # lattice error of order (k * step)^2

# --- Random centreline, covariance sigma^2 exp(-x^2/(2 xi^2)) ---
sigma, corr = 1.0, 20.0
dx = corr / 20
rng = np.random.default_rng(7)
wavenumbers = 2 * np.pi * np.fft.fftfreq(8192, dx)
shape = np.exp(-(wavenumbers * corr)**2 / 4)
shape *= sigma / np.sqrt(np.mean(shape**2))
noise = rng.standard_normal((100, 8192))
u = np.fft.ifft(np.fft.fft(noise, axis=1) * shape, axis=1).real
up, down = np.roll(u, -1, axis=1), np.roll(u, 1, axis=1)
slopes = (up - down) / (2 * dx)
curvature_sq = ((up - 2 * u + down) / dx**2)**2 / (1 + slopes**2)**3
mean_c2 = 3 * sigma**2 / corr**4
sample_ratio = curvature_sq.mean() / mean_c2
spread_ratio = curvature_sq.std() / curvature_sq.mean()
# Tolerances cover sampling noise, finite slope and finite grid step
assert abs(sample_ratio - 1) < 0.04
assert abs(np.mean(slopes**2) / (sigma / corr)**2 - 1) < 0.04
assert abs(spread_ratio / np.sqrt(2) - 1) < 0.06
random_mean = -unit * mean_c2 / 4
random_lateral = E1 * (sigma / corr)**2


def exponential_c2(cutoff):
    """Mean squared u'' for covariance sigma^2 exp(-|x|/corr), k < cutoff."""
    integral = quad(lambda z: z**4 / (1 + z**2), 0, cutoff * corr)[0]
    return 2 * sigma**2 / (np.pi * corr**4) * integral


cutoff_growth = exponential_c2(400 / corr) / exponential_c2(200 / corr)
assert abs(cutoff_growth - 8) < 0.05
exp_mean_1 = -unit * exponential_c2(1 / width) / 4
exp_mean_2 = -unit * exponential_c2(2 / width) / 4

print("TESTS (dimensionless)")
print(f"operator identity, largest error: {identity_error:.1e}")
print(f"<n^2>/w^2: {n2_unit:.6f}")
print(f"ring R/w = 10, nu = 0: shift*R^2 = {ring_shift[0] * radius**2:.6f}")
print(f"ring R/w = 10, nu = 1: shift*R^2 = {ring_shift[1] * radius**2:.6f}")
print(f"2D-1D error ratio when w is halved: {error_ratio:.3f}")
print(f"gentle wiggle, 2D gap / formula: {gentle_gap_ratio:.4f}")
print(f"shifted edges, 2D shift / 1D shift: {shifted_2d / shifted_1d:.4f}")
print(f"sum over states, first term: {hard_terms[0]:.5f}")
print(f"sum over states, hard walls: {hard_sum:.5f}")
print(f"sum over states, finite walls: {finite_sum:.5f}")
print("EXAMPLE: INPUTS (rough GaAs-like values)")
print(f"mass: {mass_ratio} m_e; barrier: {barrier} eV; band gap: {band_gap} eV")
print(f"width: {width} nm; amplitude: {amp} nm; period: {period} nm")
print("EXAMPLE: RESULTS")
print(f"hbar^2/(2m): {unit:.4f} eV nm^2")
print(f"wiggle wavenumber q: {q:.5f} 1/nm")
print(f"largest slope: {amp * q:.4f}; w*q: {width * q:.4f}")
print(f"largest curvature: {c_max:.5f} 1/nm; w*c: {width * c_max:.4f}")
print(f"subband edge E1, hard walls: {E1 * 1e3:.2f} meV")
print(f"geometric well depth: {depth * 1e3:.4f} meV = {depth:.3e} eV")
print(f"ground shift, 1D equation: {shift_1d * 1e3:.4f} meV")
print(f"ground shift, 2D solution: {shift_2d * 1e3:.4f} meV")
print(f"minigap, small-slope formula: {gap_small_slope * 1e3:.4f} meV")
print(f"minigap, 1D equation: {gap_1d * 1e3:.4f} meV")
print(f"minigap, 2D solution: {gap_2d * 1e3:.4f} meV")
print("EQUAL SIDEWAYS SHIFT OF BOTH EDGES")
print(f"repulsive barrier E1*slope^2: {lateral_barrier * 1e3:.3f} meV")
print(f"ground shift, 2D solution: {shift_lateral * 1e3:+.3f} meV")
print("NEGLECTED OR COMPETING EFFECTS")
print(f"width error equal to well depth: {width_error:.4f} nm")
print(f"temperature with kT = well depth: {temp_depth:.3f} K")
print(f"temperature with 3.5 kT = minigap: {temp_gap:.3f} K")
print(f"lifetime hbar/minigap: {lifetime * 1e12:.2f} ps")
print(f"mobility for that lifetime: {mobility:.2e} cm2/Vs")
print(f"field that tilts the wells away: {tilt_field:.1f} V/cm")
print(f"arc length per period: {arc_length:.3f} nm")
print(f"line density, Fermi level at minigap: {line_density:.2e} 1/cm")
print(f"Fermi energy above E1: {fermi_energy * 1e3:.3f} meV")
print(f"hard-wall spacing to second subband: {3 * E1 * 1e3:.1f} meV")
print(f"subband edge, finite barrier: {E1_finite * 1e3:.2f} meV")
print(f"penetration length in barrier: {penetration:.3f} nm")
print(f"nonparabolic mass rise at hard-wall E1: {mass_rise * 100:.1f} %")
print("RANDOM CENTRELINE")
print(f"rms displacement: {sigma} nm; correlation length: {corr} nm")
print(f"sampled <c^2> / formula: {sample_ratio:.4f}")
print(f"sampled std/mean of c^2: {spread_ratio:.4f}")
print(f"mean geometric potential: {random_mean * 1e6:.3f} ueV")
print(f"mean repulsion, shifted edges: {random_lateral * 1e3:.4f} meV")
print(f"exponential covariance, cutoff 1/w: {exp_mean_1 * 1e6:.2f} ueV")
print(f"exponential covariance, cutoff 2/w: {exp_mean_2 * 1e6:.2f} ueV")
print(f"growth of <u''^2> on doubling a high cutoff: {cutoff_growth:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
TESTS (dimensionless)
operator identity, largest error: 2.2e-16
<n^2>/w^2: 0.032673
ring R/w = 10, nu = 0: shift*R^2 = -0.250245
ring R/w = 10, nu = 1: shift*R^2 = 0.750736
2D-1D error ratio when w is halved: 3.988
gentle wiggle, 2D gap / formula: 1.0003
shifted edges, 2D shift / 1D shift: 1.0000
sum over states, first term: 0.24017
sum over states, hard walls: 0.25000
sum over states, finite walls: 0.24994
EXAMPLE: INPUTS (rough GaAs-like values)
mass: 0.07 m_e; barrier: 0.3 eV; band gap: 1.4 eV
width: 10.0 nm; amplitude: 5.0 nm; period: 80.0 nm
EXAMPLE: RESULTS
hbar^2/(2m): 0.5443 eV nm^2
wiggle wavenumber q: 0.07854 1/nm
largest slope: 0.3927; w*q: 0.7854
largest curvature: 0.03084 1/nm; w*c: 0.3084
subband edge E1, hard walls: 53.72 meV
geometric well depth: 0.1294 meV = 1.294e-04 eV
ground shift, 1D equation: -0.0572 meV
ground shift, 2D solution: -0.0565 meV
minigap, small-slope formula: 0.0647 meV
minigap, 1D equation: 0.0640 meV
minigap, 2D solution: 0.0652 meV
EQUAL SIDEWAYS SHIFT OF BOTH EDGES
repulsive barrier E1*slope^2: 8.284 meV
ground shift, 2D solution: +3.482 meV
NEGLECTED OR COMPETING EFFECTS
width error equal to well depth: 0.0121 nm
temperature with kT = well depth: 1.502 K
temperature with 3.5 kT = minigap: 0.216 K
lifetime hbar/minigap: 10.09 ps
mobility for that lifetime: 2.54e+05 cm2/Vs
field that tilts the wells away: 101.7 V/cm
arc length per period: 83.000 nm
line density, Fermi level at minigap: 4.82e+05 1/cm
Fermi energy above E1: 3.119 meV
hard-wall spacing to second subband: 161.2 meV
subband edge, finite barrier: 33.07 meV
penetration length in barrier: 1.428 nm
nonparabolic mass rise at hard-wall E1: 6.6 %
RANDOM CENTRELINE
rms displacement: 1.0 nm; correlation length: 20.0 nm
sampled <c^2> / formula: 0.9832
sampled std/mean of c^2: 1.4091
mean geometric potential: -2.551 ueV
mean repulsion, shifted edges: 0.1343 meV
exponential covariance, cutoff 1/w: -0.96 ueV
exponential covariance, cutoff 2/w: -10.10 ueV
growth of <u''^2> on doubling a high cutoff: 8.0004
ALL CHECKS PASSED
```
